# Converging cyclopentadienyl slip and tilt: ring geometry by singular value decomposition: test program

```python
"""Geometry of two cyclopentadienyl rings on a metal, from Cartesian coordinates.

Result under test: the best plane of a ring passes through the centroid c of
its five carbons, and its normal n is the right singular vector of the centred
coordinates with the smallest singular value. With n pointing to the metal M:
  height = n.(M-c),  slip = |(M-c) - height*n|,
  tilt = atan2(|n1 x n2|, -n1.n2).
The scalars do not change under rotation, reflection, translation or
relabelling of atoms, provided that ring membership is found from the structure.
Lengths are in angstrom; angles are in radians inside, in degrees when printed.
"""
from itertools import combinations
import numpy as np
from scipy.optimize import least_squares
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(7)
BOND, HEIGHT, SLIP, PUCKER = 1.42, 2.20, 0.30, 0.05
TILT = np.radians(50.0)
SIGMA = 0.005
LIBRATION = np.radians(8.0)
RADIUS = BOND / (2 * np.sin(np.pi / 5))
SYMBOLS = np.array(["M"] + ["C"] * 10)


def build_complex(tilt, height, slip, pucker):
    """Metal at the origin, then two rings; one carbon of ring 2 is displaced."""
    atoms = [np.zeros((1, 3))]
    half = tilt / 2
    for side, phase, shift in ((1, np.pi / 5, 0.0), (-1, 0.0, pucker)):
        outward = np.array([np.sin(half), 0, side * np.cos(half)])
        inplane = np.array([np.cos(half), 0, -side * np.sin(half)])
        third = np.cross(outward, inplane)
        angles = phase + 2 * np.pi * np.arange(5) / 5
        ring = (height * outward - slip * inplane
                + RADIUS * (np.outer(np.cos(angles), inplane)
                            + np.outer(np.sin(angles), third)))
        ring[0] += shift * outward
        atoms.append(ring)
    return np.vstack(atoms)


def find_rings(symbols, xyz, cutoff=1.7):
    """Index lists of separate five-membered carbon rings."""
    carbons = np.flatnonzero(symbols == "C")
    gaps = np.linalg.norm(xyz[carbons, None] - xyz[None, carbons], axis=-1)
    bonded = (gaps < cutoff) & (gaps > 0)
    if not np.all(bonded.sum(axis=1) == 2):
        raise ValueError("carbons do not form simple separate rings")
    count, label = connected_components(bonded.astype(int), directed=False)
    rings = [carbons[label == k] for k in range(count)]
    if any(len(ring) != 5 for ring in rings):
        raise ValueError("a ring does not have five members")
    return rings


def analyse_ring(points, metal):
    """Works on one ring or on a stack of rings."""
    centroid = points.mean(axis=-2)
    centred = points - centroid[..., None, :]
    _, s, vt = np.linalg.svd(centred, full_matrices=False)
    if np.any(s[..., 1] - s[..., 2] < 1e-6 * s[..., 0]):
        raise ValueError("best plane is not unique")
    normal = vt[..., 2, :]
    offset = metal - centroid
    height = np.sum(normal * offset, axis=-1, keepdims=True)
    if np.any(np.abs(height) < 1e-6):
        raise ValueError("metal lies in the ring plane: normal has no sign")
    normal = normal * np.sign(height)
    height = np.abs(height)
    slip = np.linalg.norm(offset - height * normal, axis=-1)
    return dict(c=centroid, n=normal, s=s, h=height[..., 0], p=slip,
                rms=s[..., 2] / np.sqrt(5))


def tilt_angle(n1, n2):
    return np.arctan2(np.linalg.norm(np.cross(n1, n2), axis=-1),
                      -np.sum(n1 * n2, axis=-1))


def measure(symbols, xyz):
    """Full algorithm; rings are reported in order of falling slip."""
    metal = xyz[np.flatnonzero(symbols == "M")[0]]
    found = [(analyse_ring(xyz[ring], metal), ring)
             for ring in find_rings(symbols, xyz)]
    found.sort(key=lambda item: -item[0]["p"])
    first, second = found[0][0], found[1][0]
    return first, second, tilt_angle(first["n"], second["n"]), [f[1] for f in found]


def angle_between(a, b):
    return np.arctan2(np.linalg.norm(np.cross(a, b)), np.dot(a, b))


# Planted geometry and closed forms for one displaced carbon.
ideal = build_complex(TILT, HEIGHT, SLIP, PUCKER)
one, two, tilt, _ = measure(SYMBOLS, ideal)
assert np.allclose([one["h"], one["p"]], [HEIGHT, SLIP], atol=1e-10)
assert np.allclose(one["s"], [RADIUS * np.sqrt(2.5)] * 2 + [0], atol=1e-10)
sxx, szz, sxz = 2.5 * RADIUS**2, 0.8 * PUCKER**2, PUCKER * RADIUS
turn = 0.5 * np.arctan2(2 * sxz, sxx - szz)
raised = HEIGHT + PUCKER / 5
assert abs(tilt - (TILT - turn)) < 1e-10
assert abs(two["p"] - (SLIP * np.cos(turn) - raised * np.sin(turn))) < 1e-10
assert abs(two["h"] - (raised * np.cos(turn) + SLIP * np.sin(turn))) < 1e-10
turn_linear = 2 * PUCKER / (5 * RADIUS)
assert abs(turn_linear / turn - 1) < 0.01
omega_ideal = angle_between(one["c"], two["c"])
omega_formula = (np.pi - tilt + np.arctan(one["p"] / one["h"])
                 + np.arctan(two["p"] / two["h"]))
assert abs(omega_ideal - omega_formula) < 1e-10

# The worked example uses the rounded coordinates that are printed.
xyz = np.round(ideal, 4) + 0.0
one, two, tilt, rings = measure(SYMBOLS, xyz)
omega = angle_between(one["c"] - xyz[0], two["c"] - xyz[0])


# Best plane from its definition: free direction and free offset.
def direct_plane(points):
    def direction(q):
        return np.array([np.sin(q[0]) * np.cos(q[1]),
                         np.sin(q[0]) * np.sin(q[1]), np.cos(q[0])])
    fits = [least_squares(lambda q: points @ direction(q) - q[2],
                          rng.uniform(0.3, 2.8, 3),
                          xtol=1e-13, ftol=1e-13, gtol=1e-13)
            for _ in range(12)]
    best = min(fits, key=lambda fit: fit.cost)
    return direction(best.x), best.x[2], 2 * best.cost


rough_ring = xyz[6:] + rng.normal(0, 0.08, (5, 3))
for points in (xyz[6:], rough_ring):
    svd_fit = analyse_ring(points, xyz[0])
    normal, offset, least_sum = direct_plane(points)
    assert abs(least_sum - svd_fit["s"][2]**2) < 1e-9
    assert np.linalg.norm(np.cross(normal, svd_fit["n"])) < 1e-5
    assert abs(normal @ svd_fit["c"] - offset) < 1e-6

# Random rotations and reflections, translations and shuffles of all atoms.
MOTIONS = 300
worst_length = worst_angle = 0.0
wrong_sign = 0
for _ in range(MOTIONS):
    q_matrix, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    q_matrix = q_matrix * rng.choice([-1, 1], 3)
    shift = rng.uniform(-50, 50, 3)
    order = rng.permutation(11)
    moved = (xyz @ q_matrix.T + shift)[order]
    new_one, new_two, new_tilt, new_rings = measure(SYMBOLS[order], moved)
    for old, new in ((one, new_one), (two, new_two)):
        worst_length = max(worst_length, *(abs(old[k] - new[k])
                                           for k in ("h", "p", "rms")))
        assert np.allclose(new["n"], q_matrix @ old["n"], atol=1e-10)
        assert np.allclose(new["c"], q_matrix @ old["c"] + shift, atol=1e-10)
    worst_angle = max(worst_angle, abs(new_tilt - tilt))
    raw = [np.linalg.svd(moved[r] - moved[r].mean(axis=0))[2][2]
           for r in new_rings]
    wrong_sign += int(raw[0] @ raw[1] > 0)
assert worst_length < 1e-10 and worst_angle < 1e-10
assert 0 < wrong_sign < MOTIONS

# Control: exchanging one carbon between the rings destroys the result.
mixed = xyz.copy()
mixed[[1, 6]] = mixed[[6, 1]]
mixed_one = analyse_ring(mixed[1:6], xyz[0])
assert mixed_one["rms"] > 0.1

# Planes through only three carbons of the puckered ring.
three_atom_tilts = []
for trio in combinations(range(6, 11), 3):
    a, b, c = xyz[list(trio)]
    normal = np.cross(b - a, c - a)
    normal *= np.sign(normal @ (xyz[0] - a)) / np.linalg.norm(normal)
    three_atom_tilts.append(tilt_angle(one["n"], normal))
assert np.ptp(three_atom_tilts) > np.radians(1)

# Nearly parallel rings: atan2 keeps the angle, arccos does not.
SMALL = 1e-9
flat = build_complex(SMALL, HEIGHT, SLIP, 0.0)
na, nb = (analyse_ring(flat[k:k + 5], flat[0])["n"] for k in (1, 6))
small_atan2 = tilt_angle(na, nb)
small_arccos = np.arccos(np.clip(-na @ nb, -1, 1))
assert abs(small_atan2 - SMALL) < 1e-13
assert abs(small_arccos - SMALL) > 0.5 * SMALL

# Coordinate errors: first-order formulas against sampling.
SAMPLES = 20000
noise = rng.normal(0, SIGMA, (SAMPLES, 11, 3))
noisy = xyz + noise
noisy_one = analyse_ring(noisy[:, 1:6], noisy[:, 0])
noisy_two = analyse_ring(noisy[:, 6:], noisy[:, 0])
sd_slip_sampled = noisy_one["p"].std()
sd_tilt_sampled = tilt_angle(noisy_one["n"], noisy_two["n"]).std()
sd_slip = SIGMA * np.sqrt(6 / 5 + 2 * HEIGHT**2 / (5 * RADIUS**2))
sd_tilt = 2 * SIGMA / (np.sqrt(5) * RADIUS)
assert abs(sd_slip_sampled / sd_slip - 1) < 0.03  # sampling error about 0.5 %
assert abs(sd_tilt_sampled / sd_tilt - 1) < 0.03
centred_complex = build_complex(TILT, HEIGHT, 0.0, 0.0) + noise
floor_sampled = analyse_ring(centred_complex[:, 1:6],
                             centred_complex[:, 0])["p"].mean()
floor = sd_slip * np.sqrt(np.pi / 2)
assert abs(floor_sampled / floor - 1) < 0.03

# Libration about the normal: average positions by Gauss-Hermite quadrature.
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
arms = xyz[1:6] - one["c"]
axis = one["n"]
along = np.outer(arms @ axis, axis)
mean_ring = one["c"] + sum(
    w * (along + np.cos(LIBRATION * x) * (arms - along)
         + np.sin(LIBRATION * x) * np.cross(axis, arms))
    for x, w in zip(nodes, weights))
librating = analyse_ring(mean_ring, xyz[0])
shrink = librating["s"][0] / one["s"][0]
assert abs(shrink - np.exp(-LIBRATION**2 / 2)) < 1e-10
assert abs(librating["p"] - one["p"]) < 1e-10
assert np.allclose(librating["n"], one["n"], atol=1e-10)

deg = np.degrees


def vector(v):
    return " ".join(f"{x + 0.0:9.4f}" for x in v)


print(f"Model C-C bond {BOND:.2f} A, ring radius {RADIUS:.4f} A")
print(f"Model height {HEIGHT:.2f} A, slip {SLIP:.2f} A, tilt {deg(TILT):.1f} deg")
print(f"Displacement of carbon C6 away from metal: {PUCKER:.2f} A")
print("Input coordinates x y z (A):")
for k, position in enumerate(xyz):
    print(f"  {'M  ' if k == 0 else 'C' + str(k).ljust(2)} {vector(position)}")
for name, ring in (("Ring 1 (C1-C5)", one), ("Ring 2 (C6-C10)", two)):
    print(f"{name} centroid (A): {vector(ring['c'])}")
    print(f"  unit normal towards metal: {vector(ring['n'])}")
    print(f"  singular values (A): {vector(ring['s'])}")
    print(f"  height {ring['h']:.4f} A, slip {ring['p']:.4f} A")
    print(f"  rms distance of carbons from plane {ring['rms']:.4f} A")
print(f"Inter-ring tilt: {deg(tilt):.3f} deg")
print(f"Centroid-metal-centroid angle: {deg(omega):.3f} deg")
print(f"180 deg minus tilt: {180 - deg(tilt):.3f} deg")
print(f"Plane turn by puckering, exact: {deg(turn):.4f} deg")
print(f"Plane turn by puckering, linear formula: {deg(turn_linear):.4f} deg")
print(f"Tilt from three-atom planes: {deg(min(three_atom_tilts)):.2f} to "
      f"{deg(max(three_atom_tilts)):.2f} deg")
print(f"Random motions with relabelling: {MOTIONS}")
print(f"  largest change of a length: {worst_length:.1e} A")
print(f"  largest change of tilt: {deg(worst_angle):.1e} deg")
print(f"  cases where raw SVD signs give 180 deg - tilt: {wrong_sign}")
print(f"One carbon exchanged between rings: rms {mixed_one['rms']:.3f} A")
print(f"Tiny tilt {SMALL:.1e} rad: atan2 {small_atan2:.6e} rad, "
      f"arccos {small_arccos:.2e} rad")
print(f"Coordinate error per component: {SIGMA:.3f} A; samples: {SAMPLES}")
print(f"  sd of slip: formula {sd_slip:.5f} A, sampled {sd_slip_sampled:.5f} A")
print(f"  sd of tilt: formula {deg(sd_tilt):.4f} deg, "
      f"sampled {deg(sd_tilt_sampled):.4f} deg")
print(f"  mean slip at zero true slip: formula {floor:.5f} A, "
      f"sampled {floor_sampled:.5f} A")
print(f"Libration {deg(LIBRATION):.1f} deg rms: radius factor {shrink:.5f}, "
      f"apparent loss {RADIUS * (1 - shrink):.4f} A")
print("PASS")
```

Printed output:

```
Model C-C bond 1.42 A, ring radius 1.2079 A
Model height 2.20 A, slip 0.30 A, tilt 50.0 deg
Displacement of carbon C6 away from metal: 0.05 A
Input coordinates x y z (A):
  M      0.0000    0.0000    0.0000
  C1     1.5435    0.7100    1.7077
  C2     0.3196    1.1488    2.2784
  C3    -0.4369    0.0000    2.6312
  C4     0.3196   -1.1488    2.2784
  C5     1.5435   -0.7100    1.7077
  C6     1.7737    0.0000   -1.6555
  C7     0.9962   -1.1488   -1.9629
  C8    -0.2278   -0.7100   -2.5337
  C9    -0.2278    0.7100   -2.5337
  C10    0.9962    1.1488   -1.9629
Ring 1 (C1-C5) centroid (A):    0.6579    0.0000    2.1207
  unit normal towards metal:   -0.4226    0.0000   -0.9063
  singular values (A):    1.9099    1.9099    0.0000
  height 2.2000 A, slip 0.3000 A
  rms distance of carbons from plane 0.0000 A
Ring 2 (C6-C10) centroid (A):    0.6621    0.0000   -2.1297
  unit normal towards metal:   -0.4076    0.0000    0.9132
  singular values (A):    1.9102    1.9099    0.0316
  height 2.2147 A, slip 0.2634 A
  rms distance of carbons from plane 0.0141 A
Inter-ring tilt: 49.053 deg
Centroid-metal-centroid angle: 145.496 deg
180 deg minus tilt: 130.947 deg
Plane turn by puckering, exact: 0.9488 deg
Plane turn by puckering, linear formula: 0.9487 deg
Tilt from three-atom planes: 46.57 to 50.00 deg
Random motions with relabelling: 300
  largest change of a length: 1.4e-14 A
  largest change of tilt: 3.9e-13 deg
  cases where raw SVD signs give 180 deg - tilt: 156
One carbon exchanged between rings: rms 0.441 A
Tiny tilt 1.0e-09 rad: atan2 9.999999e-10 rad, arccos 0.00e+00 rad
Coordinate error per component: 0.005 A; samples: 20000
  sd of slip: formula 0.00795 A, sampled 0.00789 A
  sd of tilt: formula 0.2121 deg, sampled 0.2125 deg
  mean slip at zero true slip: formula 0.00996 A, sampled 0.00992 A
Libration 8.0 deg rms: radius factor 0.99030, apparent loss 0.0117 A
PASS
```
